# Wires, dots and Coulomb blockade

A semiconductor nanocrystal sits in a matrix or solvent whose dielectric constant differs from its own. A tunnelling experiment adds an electron or a hole to it, one at a time, while light creates both together. Every carrier polarises the interface and feels the field of that polarisation, so both measured gaps should depend on the surroundings. The question is how strongly each does.

## Model

The crystal is a sphere of radius $R$ with dielectric constant $\varepsilon_1$ in an infinite medium with $\varepsilon_2$. The response is linear, local and instantaneous, the interface is sharp, and potentials vanish at infinity. Carriers have parabolic bands with masses $m_e,m_h$, a bulk gap $E_g$, and envelope functions that vanish at $r=R$; $\hat T_e,\hat T_h$ are their kinetic energies. Write $x=r/R$, $\kappa=\varepsilon_1/\varepsilon_2$, $\gamma=\varepsilon_2/(\varepsilon_1+\varepsilon_2)$, $E_C=e^2/(4\pi\varepsilon_0R)$. Charges $q$ are in units of $e$ and potentials in units of $E_C/e$.

The transport gap is $E_T=E(N+1)+E(N-1)-2E(N)$, with $N$ the electron number of the neutral dot: one dot holds an extra electron and another, far away, a hole. The optical gap $E_{\rm opt}$ is the lowest energy of an electron and a hole in the same dot.

## Theorem

(a) Two like unit charges inside the sphere, at angle $\theta$, interact through $W=E_C\,[R/(\varepsilon_1|\mathbf r-\mathbf r'|)+P]$, and each has a self-energy $\Sigma$:
$$P=\sum_{l\ge0}\alpha_l(xx')^lP_l(\cos\theta),\quad \Sigma(x)=\tfrac12E_C\sum_{l\ge0}\alpha_lx^{2l},\quad \alpha_l=\frac{(\varepsilon_1-\varepsilon_2)(l+1)}{\varepsilon_1[l\varepsilon_1+(l+1)\varepsilon_2]}.$$

(b) The monopole term $\alpha_0E_C$, $\alpha_0=1/\varepsilon_2-1/\varepsilon_1$, enters $E_T$ in full and is absent from $E_{\rm opt}$ for every pair wavefunction.

(c) The terms $l\ge1$ do not cancel. To first order in the Coulomb terms about the 1S states,
$$E_T=E_g+T_e+T_h+(\alpha_0+\delta)E_C,\qquad E_{\rm opt}=E_g+T_e+T_h-\frac{jE_C}{\varepsilon_1}+\delta E_C,$$
with $T_{e,h}=\hbar^2\pi^2/(2m_{e,h}R^2)$ and $j=1.786$. The ratio $\rho(\kappa)=\delta/\alpha_0$ falls monotonically from $0.557$ at $\kappa\to0$ and approaches $0.933/\kappa$ at large $\kappa$.

(d) For $\varepsilon_1>\varepsilon_2$ the exact shifts of the model, measured from $\varepsilon_2=\varepsilon_1$, obey $\alpha_0E_C\le\Delta E_T\le(\alpha_0+\delta)E_C$ and $0\le\Delta E_{\rm opt}\le M$, with $M$ finite and independent of $\varepsilon_2$.

To first order the cancellation is thus strong only for $\varepsilon_1\gg\varepsilon_2$; in dots larger than the exciton, where first order fails, it can be strong at moderate contrast too. The transport gap is raised only for $\varepsilon_1>\varepsilon_2$. For $\varepsilon_1<\varepsilon_2$ every $\alpha_l$ is negative and both gaps fall.

## Lemma 1 (potential of a point charge)

*A unit charge at $x'<1$ produces $\phi_{\rm in}=R/(\varepsilon_1|\mathbf r-\mathbf r'|)+P$ inside and $\phi_{\rm out}=\sum_l\beta_lx'^lx^{-l-1}P_l(\cos\theta)$ outside, with $\beta_l=(2l+1)/[l\varepsilon_1+(l+1)\varepsilon_2]$.*

Proof. The generating function $g(t)=(1-2t\cos\theta+t^2)^{-1/2}=\sum_lt^lP_l(\cos\theta)$ with $t=x'/x$ gives, for $x>x'$, $R/|\mathbf r-\mathbf r'|=\sum_lx'^lx^{-l-1}P_l$. The difference between $\phi_{\rm in}$ and the direct term has no source inside, so it is harmonic, regular and axially symmetric about $\mathbf r'$, hence of the form $\sum_la_lx^lP_l$. Outside, decay at infinity leaves $\sum_lb_lx^{-l-1}P_l$. The potential and the normal displacement $\varepsilon\,\partial_x\phi$ are continuous at $x=1$, and the $P_l$ are orthogonal, so for each $l$
$$\frac{x'^l}{\varepsilon_1}+a_l=b_l,\qquad -(l+1)x'^l+l\varepsilon_1a_l=-(l+1)\varepsilon_2b_l.$$
Inserting the first into the second and collecting $a_l$ gives
$$a_l[l\varepsilon_1+(l+1)\varepsilon_2]=(l+1)x'^l(1-\varepsilon_2/\varepsilon_1),$$
which is $a_l=\alpha_lx'^l$. Then
$$\frac{b_l}{x'^l}=\frac{l\varepsilon_1+(l+1)\varepsilon_2+(l+1)(\varepsilon_1-\varepsilon_2)}{\varepsilon_1[l\varepsilon_1+(l+1)\varepsilon_2]}=\beta_l .$$
The $\alpha_l$ are bounded and $|P_l|\le1$, so the series converge geometrically for $x'<1$. The solution is unique: the difference $\chi$ of two solutions is source-free and decays, so integration by parts gives $\int\varepsilon|\nabla\chi|^2=0$. ∎

Remark 1. The far field is $\beta_0/x=1/(\varepsilon_2x)$, so the total charge, free plus bound, enclosed just outside the surface is $1/\varepsilon_2$. Just inside it is the screened point charge $1/\varepsilon_1$. The surface therefore carries $\alpha_0$ wherever the carrier sits, and the spherical average of that charge produces the constant potential $\alpha_0$ inside.

## Lemma 2 (energy)

*Charges $q_i$ inside the sphere have, relative to the infinite medium $\varepsilon_1$, the extra energy $\Delta U=\tfrac12E_C\sum_{i,j}q_iq_jP(\mathbf r_i,\mathbf r_j)$.*

Proof. The Green function of Lemma 1 is symmetric in $\mathbf r$ and $\mathbf r'$, so the work of assembly is independent of the path. Grow all charges together as $\lambda q_i$, $0\le\lambda\le1$. By linearity the induced potential at $\mathbf r_i$ is $\lambda\sum_jq_jP(\mathbf r_i,\mathbf r_j)$, and the work against it is $E_C\sum_{ij}q_iq_jP\int_0^1\lambda\,d\lambda$. The work against the direct term is what it would be in the infinite medium: pair terms $q_iq_jE_CR/(\varepsilon_1|\mathbf r_i-\mathbf r_j|)$ and a position-independent self term already contained in $E_g$. ∎

The terms $i=j$ give $q_i^2\Sigma(x_i)$, because $P_l(1)=1$; they are the same for electron and hole. Each pair occurs twice, which removes the factor $\tfrac12$ and leaves $q_iq_jE_CP$. This proves (a), and an electron–hole pair interacts through $-W$.

## Lemma 3 (image form and the surface)

*With $\alpha_\infty=(\varepsilon_1-\varepsilon_2)/[\varepsilon_1(\varepsilon_1+\varepsilon_2)]$ and $t=xx'$,*
$$P=\alpha_\infty\Big[g(t)+(1-\gamma)\int_0^1s^{\gamma-1}g(st)\,ds\Big],$$
*and $\Sigma\to E_C\alpha_\infty/(4d)$ as $d=1-x\to0$.*

Proof. Since $l\varepsilon_1+(l+1)\varepsilon_2=(\varepsilon_1+\varepsilon_2)(l+\gamma)$, one has $\alpha_l=\alpha_\infty(l+1)/(l+\gamma)=\alpha_\infty[1+(1-\gamma)/(l+\gamma)]$. Writing $1/(l+\gamma)=\int_0^1s^{l+\gamma-1}ds$ and summing with the generating function gives $P$. At coincident points
$$\Sigma=\tfrac12E_C\alpha_\infty\Big[\frac1{1-x^2}+(1-\gamma)\sum_{l\ge0}\frac{x^{2l}}{l+\gamma}\Big].$$
The sum lies below $1/\gamma+\sum_{l\ge1}x^{2l}/l=1/\gamma-\ln(1-x^2)$ and so grows only logarithmically, while $1-x^2=d(2-d)\to2d$. ∎

Remark 2. Factoring out $x'$ shows $g(xx')=x'^{-1}[x^2-2(x/x')\cos\theta+x'^{-2}]^{-1/2}$, the potential of a point charge at radius $R/x'$, the Kelvin image. The integral replaces $x'$ by $sx'$ and is a line charge from that point to infinity. The surface limit is half the potential of an image of strength $\alpha_\infty$ at distance $2d$, as at a flat interface.

Remark 3. For a radial probability density $w(x)$, $\langle\Sigma\rangle=\int_0^1w\Sigma\,dx$. With the infinite barrier $w\propto d^2$ and the integral converges. If $w(1)\neq0$, as for a finite barrier, this interior part diverges as $\tfrac14E_C\alpha_\infty w(1)\ln(1/d_{\min})$. A finite barrier also leaves weight outside, where the self-energy at distance $d$ from the surface tends to $-(\varepsilon_1/\varepsilon_2)E_C\alpha_\infty/(4d)$ and adds a logarithm of the opposite sign. The sharp interface must then be replaced by a graded one, and the numbers in (c) no longer apply.

## Lemma 4 (neutral pair)

*Let $C_{lm}=\sqrt{4\pi/(2l+1)}\,Y_{lm}$. Then*
$$V_{\rm pol}\equiv\Sigma(x_e)+\Sigma(x_h)-E_CP(\mathbf r_e,\mathbf r_h)=\tfrac12E_C\sum_{l\ge1}\alpha_l\sum_{m=-l}^{l}\big|x_e^lC_{lm}(\hat{\mathbf r}_e)-x_h^lC_{lm}(\hat{\mathbf r}_h)\big|^2 .$$

Proof. The kernel $\sum_mC_{lm}(\hat{\mathbf a})C^*_{lm}(\hat{\mathbf b})$ is invariant under rotations, which act unitarily on the $Y_{lm}$ of fixed $l$, so it depends only on $\hat{\mathbf a}\cdot\hat{\mathbf b}$. As a function of $\hat{\mathbf a}$ it is a harmonic of degree $l$ symmetric about $\hat{\mathbf b}$, hence $cP_l(\hat{\mathbf a}\cdot\hat{\mathbf b})$. Setting $\hat{\mathbf a}=\hat{\mathbf b}$ and integrating over the sphere gives $4\pi c=(2l+1)\,4\pi/(2l+1)$, so $c=1$. Expanding the modulus squared and summing over $m$ therefore yields $x_e^{2l}+x_h^{2l}-2(x_ex_h)^lP_l(\cos\theta)$, and $\tfrac12E_C\alpha_l$ times this is the $l$-th term of the left side. For $l=0$ it equals $1+1-2=0$. ∎

So $V_{\rm pol}$ is a weighted sum of the squared multipole moments of the pair. It has the sign of $\varepsilon_1-\varepsilon_2$ at all positions and vanishes at $\mathbf r_e=\mathbf r_h$, where no charge is left to polarise the surface.

## Proof of (b)

In $E_T$ the carriers occupy different dots and do not interact, so by Lemma 2
$$E_T=E_g+\min\mathrm{spec}(\hat T_e+\Sigma)+\min\mathrm{spec}(\hat T_h+\Sigma).$$
The $l=0$ term of $\Sigma$ is the constant $\tfrac12\alpha_0E_C$; it shifts each spectrum rigidly, and the two shifts add to $\alpha_0E_C$. In the same dot the Hamiltonian is $E_g+H_0+V_{\rm pol}$ with $H_0=\hat T_e+\hat T_h-E_CR/(\varepsilon_1|\mathbf r_e-\mathbf r_h|)$, and by Lemma 4 the operator $V_{\rm pol}$ contains no $l=0$ term. ∎

Remark 4. The proof used only neutrality and the constancy of the $l=0$ potential. Any spherically symmetric arrangement outside a uniform core, such as a ligand shell or a concentric gate, changes the values of $\alpha_l$ but not the form of $P$, which is still regular, harmonic and symmetric in both arguments. Statement (b) survives.

## Lemma 5 (1S averages)

The lowest state in the hard-wall sphere has $w(x)=2\sin^2\pi x$ for either carrier. Define $m_l=\int_0^1wx^{2l}dx$, $\mathrm{Si}(z)=\int_0^z(\sin y/y)\,dy$ and $\mathrm{Cin}(z)=\int_0^z[(1-\cos y)/y]\,dy$. *Then $\langle P\rangle=\alpha_0$, and*
$$j\equiv\Big\langle\frac{R}{|\mathbf r_e-\mathbf r_h|}\Big\rangle=2-\frac{\mathrm{Si}(2\pi)-\tfrac12\mathrm{Si}(4\pi)}{\pi},$$
$$A\equiv\sum_{l\ge1}m_l=\tfrac12\mathrm{Cin}(4\pi)-1,\qquad B\equiv\sum_{l\ge1}\frac{m_l}{l}=2-2\ln2-\frac{\mathrm{Si}(4\pi)}{2\pi}.$$

Proof. In a product of spherical densities $\cos\theta$ is uniformly distributed, and $\tfrac12\int_{-1}^1P_l\,dc=\delta_{l0}$. Hence $\langle P\rangle=\alpha_0$, and the direct kernel averages to $1/\max(x,x')$.

For $j$, let $Q(x)=\int_0^xw=x-\sin(2\pi x)/2\pi$. The larger of two independent radii has cumulative distribution $Q^2$, so integrating by parts with $Q(1)=1$ and $Q^2/x\to0$ at the origin,
$$j=\int_0^1\frac{d(Q^2)}{x}=1+\int_0^1\frac{Q^2}{x^2}dx=2-\frac1\pi\int_0^1\frac{\sin2\pi x}{x}dx+\frac1{4\pi^2}\int_0^1\frac{\sin^22\pi x}{x^2}dx .$$
The first integral is $\mathrm{Si}(2\pi)$. In the second, integration by parts has no boundary term and leaves $2\pi\int_0^1(\sin4\pi x/x)\,dx=2\pi\,\mathrm{Si}(4\pi)$.

For $A$ and $B$ all terms are positive, so sum and integral commute. First, $\sum_{l\ge1}x^{2l}=-1+\tfrac12[1/(1-x)+1/(1+x)]$. The substitutions $u=1-x$ and $u=1+x$ cover $[0,1]$ and $[1,2]$ and leave $\sin^2\pi x=\sin^2\pi u$, so
$$A=-1+\int_0^2\frac{\sin^2\pi u}{u}du=-1+\tfrac12\int_0^2\frac{1-\cos2\pi u}{u}du=-1+\tfrac12\mathrm{Cin}(4\pi).$$
Second, $\sum_{l\ge1}x^{2l}/l=-\ln(1-x)-\ln(1+x)$, and the same substitutions give $B=-\int_0^2(1-\cos2\pi u)\ln u\,du$. Here $\int_0^2\ln u\,du=2\ln2-2$, and by parts, again without boundary term, $\int_0^2\cos(2\pi u)\ln u\,du=-\tfrac1{2\pi}\int_0^2(\sin2\pi u/u)\,du=-\mathrm{Si}(4\pi)/2\pi$. ∎

With $\mathrm{Si}(2\pi)=1.41815$, $\mathrm{Si}(4\pi)=1.49216$ and $\mathrm{Cin}(4\pi)=3.11436$ one finds $j=1.78607$, $A=0.55718$, $B=0.37622$, $A+B=0.93340$. At large $l$ only the wall region contributes, where $w\to2\pi^2(1-x)^2$, and $\int_0^1(1-x)^2x^{2l}dx=\frac1{2l+1}-\frac2{2l+2}+\frac1{2l+3}$ gives $m_l\to4\pi^2/[(2l+1)(2l+2)(2l+3)]$.

## Proof of (c)

First-order theory takes expectation values in the 1S states; it is the leading order when $E_C/\varepsilon_1$ is small against the level spacing of each carrier. Having $R$ small against the exciton Bohr radius does not ensure this when one mass is much larger than the other, because that radius is set by the lighter carrier and the smallest spacing by the heavier one. Each carrier has $\langle\Sigma\rangle=\tfrac12E_C(\alpha_0+\delta)$ with $\delta=\sum_{l\ge1}\alpha_lm_l$, which gives $E_T$. For the pair, $\langle V_{\rm pol}\rangle=(\alpha_0+\delta)E_C-\alpha_0E_C=\delta E_C$, and the direct attraction is $-J_{\rm dir}=-jE_C/\varepsilon_1$, which gives $E_{\rm opt}$. Dividing $\alpha_l$ by $\alpha_0=(\varepsilon_1-\varepsilon_2)/(\varepsilon_1\varepsilon_2)$,
$$\rho(\kappa)=\sum_{l\ge1}\frac{(l+1)\,m_l}{l\kappa+l+1}.$$
Every term decreases with $\kappa$, and $\rho(0)=A$. In $\kappa\rho=\sum_l(l+1)m_l/[l+(l+1)/\kappa]$ every term increases towards $(1+1/l)m_l$, so $\kappa\rho$ rises to $A+B$. ∎

The fraction of the first-order transport shift that survives in the optical gap is $\delta/(\alpha_0+\delta)=\rho/(1+\rho)$. The table uses $m_l$ from 400-point Gauss–Legendre quadrature for $l\le300$ and the asymptotic form beyond.

| $\kappa$ | 0 | 1 | 2.5 | 5 | 10 | 100 |
|---|---|---|---|---|---|---|
| $\rho$ | 0.557 | 0.345 | 0.221 | 0.139 | 0.080 | 0.009 |
| $\rho/(1+\rho)$ | 0.36 | 0.26 | 0.18 | 0.12 | 0.074 | 0.009 |

At $\kappa=1$ both shifts vanish and the entry is the limit of their ratio. In metallic surroundings, $\kappa\to0$, over a third of the shift survives. The asymmetry lies in the denominators: for $l\ge1$ the term $l\varepsilon_1$ keeps $\alpha_l<(l+1)/(l\varepsilon_1)$ however small $\varepsilon_2$ is, because the interior itself screens a multipole, whereas $\alpha_0$ lacks that term and grows as $1/\varepsilon_2$. Accordingly $\varepsilon_1\delta=(\kappa-1)\rho<A+B$.

Remark 5 (Coulomb blockade). At this order the exciton binding energy is $E_T-E_{\rm opt}=J_{\rm dir}+J_{\rm pol}$ with $J_{\rm pol}=\alpha_0E_C$. Two electrons of opposite spin in the 1S shell have energy $2T_e+2\langle\Sigma\rangle+\langle W\rangle$ above the band edge, so the spacing of the first two addition steps, $E(2)+E(0)-2E(1)$, equals $\langle W\rangle=J_{\rm dir}+J_{\rm pol}$, the same number. Written as $E_C/\varepsilon_2+(j-1)E_C/\varepsilon_1$, it is $e^2/C$ for a sphere of capacitance $C=4\pi\varepsilon_0\varepsilon_2R$ plus an interior term. The equality is limited to first order: beyond it, correlation in the pairs and relaxation of the one-particle states in general change the two energies differently.

## Proof of (d)

For $\varepsilon_1>\varepsilon_2$ all $\alpha_l>0$, so $\Sigma(x)\ge\tfrac12\alpha_0E_C$ everywhere, and each one-particle ground energy is at least $T+\tfrac12\alpha_0E_C$. The 1S state as a variational trial function gives the upper bound $T+\tfrac12(\alpha_0+\delta)E_C$. Adding electron and hole gives the bounds on $\Delta E_T$.

By Lemma 4, $V_{\rm pol}\ge0$, so adding it to $H_0$ cannot lower the ground energy. The ground state $\psi_0$ of $H_0$, which does not depend on $\varepsilon_2$, as trial function gives $\Delta E_{\rm opt}\le\langle\psi_0|V_{\rm pol}|\psi_0\rangle$. With $|a-b|^2\le2|a|^2+2|b|^2$, $\sum_m|C_{lm}|^2=1$ and $\alpha_l<(l+1)/(l\varepsilon_1)\le2/\varepsilon_1$,
$$V_{\rm pol}\le\frac{2E_C}{\varepsilon_1}\Big[\frac{x_e^2}{1-x_e^2}+\frac{x_h^2}{1-x_h^2}\Big].$$
The expectation value $M$ of the right side in $\psi_0$ contains no $\varepsilon_2$, and it is finite because $|\psi_0|^2$ vanishes as $d^2$ at the wall. ∎

For $\varepsilon_1<\varepsilon_2$ the same trial states give $\Delta E_T\le(\alpha_0+\delta)E_C<0$ and $\Delta E_{\rm opt}\le\langle\psi_0|V_{\rm pol}|\psi_0\rangle<0$.

## Example

Take the round model parameters $R=2$ nm, $\varepsilon_1=10$, $\varepsilon_2=2$, $m_e=0.1\,m_0$, $m_h=0.5\,m_0$, $E_g=2$ eV. Then $E_C=0.7200$ eV and $\hbar^2/(2m_0R^2)=0.009525$ eV, so $T_e=0.009525\,\pi^2/0.1=0.9401$ eV and $T_h=0.1880$ eV. The exciton Bohr radius, the hydrogen value times $\varepsilon_1m_0(1/m_e+1/m_h)$, is 6.35 nm, about three times $R$. The lowest excitation at zero total angular momentum, 1S to 2S of the hole, costs $3T_h=0.564$ eV, against $E_C/\varepsilon_1=0.072$ eV. A confinement energy near 1 eV strains the parabolic-band and hard-wall assumptions, so the last digits serve only to compare shifts within the model.

The coefficients are $\alpha_0=1/2-1/10=0.4$, $\alpha_1=8\cdot2/(10\cdot14)=0.11429$, $\alpha_2=0.09231$, $\alpha_3=0.08421$, $\alpha_4=0.08000$, tending to $\alpha_\infty=8/120=0.06667$. The self-energy is $\tfrac12(0.4)(0.7200)=0.144$ eV at the centre and, from the sum in Lemma 3, 0.157 eV at $x=0.5$ and 0.276 eV at $x=0.9$. The moments $m_1,\dots,m_4=0.28267,\ 0.11408,\ 0.05617,\ 0.03144$ give $\alpha_lm_l=0.03231,\ 0.01053,\ 0.00473,\ 0.00251$, and the full series gives $\delta=0.05547=0.4\times0.1387$. Hence

- $J_{\rm pol}=0.4\times0.7200=0.2880$ eV,
- $\delta E_C=0.05547\times0.7200=0.0399$ eV,
- $\langle\Sigma_e+\Sigma_h\rangle=0.2880+0.0399=0.3279$ eV,
- $J_{\rm dir}=1.78607\times0.7200/10=0.1286$ eV.

To first order $E_T=2+0.9401+0.1880+0.3279=3.4560$ eV and $E_{\rm opt}=2+0.9401+0.1880-0.1286+0.0399=3.0394$ eV. The binding and charging energy is $0.1286+0.2880=0.4166$ eV, and 12% of the transport shift survives in the optical gap.

Beyond first order the Hamiltonians were diagonalised numerically. The radial functions are $u_{nl}\propto x\,j_l(k_{nl}x)$ with $k_{nl}$ the $n$-th zero of the spherical Bessel function $j_l$. The one-particle problems use the six lowest $l=0$ functions. The pair problem uses states of zero total angular momentum, $u_{nl}(x_e)u_{n'l}(x_h)\sqrt{2l+1}\,P_l(\cos\theta)/(4\pi x_ex_h)$ with $l\le5$ and $n,n'\le6$, 216 states in all. Both kernels are expanded in $P_k(\cos\theta)$, the direct one with radial factor $x_<^k/x_>^{k+1}$, and radial integrals are done by 400-point Gauss–Legendre quadrature. At $\varepsilon_2=2$, cutting the basis to 125 states ($l\le4$, $n,n'\le5$) raises $E_{\rm opt}$ by 0.00002 eV. Energies are in eV, and shifts are measured from the diagonalised values at $\varepsilon_2=10$.

| $\varepsilon_2$ | $E_T$ | $E_{\rm opt}$ | $\Delta E_T$ | $\Delta E_{\rm opt}$ |
|---|---|---|---|---|
| 10 | 3.128 | 2.996 | 0 | 0 |
| 4 | 3.260 | 3.017 | +0.132 | +0.022 |
| 2 | 3.455 | 3.032 | +0.327 | +0.036 |
| 1 | 3.826 | 3.042 | +0.698 | +0.046 |
| 80 | 3.032 | 2.965 | −0.096 | −0.031 |

At $\varepsilon_2=2$ the diagonalised $E_T=3.4552$ eV lies 0.0008 eV below its first-order value and $E_{\rm opt}=3.0318$ eV lies 0.0076 eV below, of which 0.0039 eV is the correlation energy already present at $\varepsilon_2=\varepsilon_1$. The binding energy rises to 0.4234 eV. The optical shift is 0.0362 eV, below the variational bound $\langle\psi_0|V_{\rm pol}|\psi_0\rangle=0.0370$ eV, which itself lies below $\delta E_C=0.0399$ eV; the ratio $\Delta E_{\rm opt}/\Delta E_T$ is 0.11. That the bound falls below $\delta E_C$ is a numerical finding for these parameters, not part of the theorem. The larger part of the drop is a fall of $\langle\Sigma_e+\Sigma_h\rangle$, as attraction draws the carriers away from the wall; the smaller part comes from the electron–hole term $P$, as their positions become correlated.

Going from $\varepsilon_2=10$ to vacuum moves the transport gap by 0.70 eV and the optical gap by 0.05 eV. At $\varepsilon_2=80$, $\kappa=0.125$, both shifts are negative and the optical one is about a third of the transport one, close to the first-order fraction 0.34. The formal value $\kappa=10^4$, which no passive static medium provides for $\varepsilon_1=10$, shows the saturation in (d): $\Delta E_T$ reaches 720 eV while $\Delta E_{\rm opt}$ is 0.060 eV, under the first-order limit $(A+B)E_C/\varepsilon_1=0.067$ eV.

Remark 6. The model uses one instantaneous $\varepsilon_2$ in both gaps. If part of the outer response is slow, as for ionic or orientational polarisation, it follows the time-averaged charge of a carrier that resides on the dot, but neither the motion of that carrier nor a vertical optical transition. The averaged 1S charge is spherical, so the slow part enters only the monopole term of $E_T$, while the terms $l\ge1$ in both gaps see the fast $\varepsilon_2$. The monopole remains absent from $E_{\rm opt}$ of the initially neutral dot, but the ratio of the two shifts is then no longer $\rho/(1+\rho)$ at a single $\kappa$.

Numerical values quoted here were computed with a short program.
